# Exact Speed of a Planar Ferroelectric Wall in Overdamped Landau Dynamics: a program that tests the result

```python
# Result under test: for Gamma dP/dt = g P_xx - f'(P), with
#   f(P) = a P^2/2 + b P^4/4 - E P   (a < 0, b > 0)
# and stationary values P1 < P2 < P3, the wall P1 -> P3 is a tanh moving at
#   v = -(1/Gamma) sqrt(g b/2) (P1 + P3 - 2 P2).
# P polarization, E field, g gradient stiffness, Gamma damping, m inertia,
# w tanh width, Ps zero-field polarization, Ec Landau coercive field.
# SI units inside; engineering units in the printed output.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

MV_CM = 1e8      # V/m in one MV/cm
UC_CM2 = 1e-2    # C/m^2 in one uC/cm^2

# ---------- symbolic test: the moving tanh solves the equation ----------
# T stands for tanh(kappa (x - v t)); its derivative is 1 - T^2 times the
# derivative of the argument, so the residual is a polynomial in T.
T = sp.Symbol('T')


def wall_residual(r1, r2, r3, g_, b_, damping, inertia, speed, k_):
    """Equation of motion applied to the tanh wall; zero if it is a solution."""
    kappa = k_ * (r3 - r1) / 2
    wall = (r1 + r3) / 2 + (r3 - r1) / 2 * T
    d_x = kappa * sp.diff(wall, T) * (1 - T**2)
    d_xx = kappa * sp.diff(d_x, T) * (1 - T**2)
    d_t, d_tt = -speed * d_x, speed**2 * d_xx
    return sp.expand(inertia * d_tt + damping * d_t - g_ * d_xx
                     + b_ * (wall - r1) * (wall - r2) * (wall - r3))


s1, s2, s3 = sp.symbols('s1 s2 s3', real=True)
gs, ks, ds = sp.symbols('g k damping', positive=True)
bs = 2 * gs * ks**2                  # k = sqrt(b/(2 g)) solved for b
v_sym = -sp.sqrt(gs * bs / 2) * (s1 + s3 - 2 * s2) / ds
assert wall_residual(s1, s2, s3, gs, bs, ds, 0, v_sym, ks) == 0

# Inertial wall: speed v0/sqrt(1 + m v0^2/g), stiffness g - m v^2
n1, n2, n3, ng, nb, nd, nm = -0.8, -0.3, 1.1, 1.3, 0.9, 0.7, 0.6
v0 = -float(np.sqrt(ng * nb / 2)) * (n1 + n3 - 2 * n2) / nd
v_in = v0 / float(np.sqrt(1 + nm * v0**2 / ng))
k_in = float(np.sqrt(nb / (2 * (ng - nm * v_in**2))))
inertial = wall_residual(n1, n2, n3, ng, nb, nd, nm, v_in, k_in)
for value in (-0.7, 0.1, 0.5, 0.8):
    assert abs(float(inertial.subs(T, value))) < 1e-11


# ---------- shooting test: speed found without assuming a profile ----------
# Reduced units g = b = Gamma = 1; q(p) is the slope of the wall at value p.
def slope_mismatch(speed, r1, r2, r3):
    def reaction(p):
        return -(p - r1) * (p - r2) * (p - r3)

    def rhs(p, q):
        return -speed - reaction(p) / q

    eps = 1e-5
    left_rate = (r2 - r1) * (r3 - r1)
    right_rate = (r3 - r1) * (r3 - r2)
    lam = (-speed + np.sqrt(speed**2 + 4 * left_rate)) / 2
    mu = (speed + np.sqrt(speed**2 + 4 * right_rate)) / 2
    opts = dict(rtol=1e-8, atol=1e-11)
    ql = solve_ivp(rhs, (r1 + eps, r2), [lam * eps], **opts)
    qr = solve_ivp(rhs, (r3 - eps, r2), [mu * eps], **opts)
    assert ql.success and qr.success
    return ql.y[0, -1] - qr.y[0, -1]


def reduced_roots(e):
    return np.sort(np.roots([1.0, 0.0, -1.0, -e]).real)


ec_reduced = 2 / (3 * np.sqrt(3))
# The last case has roots that do not sum to zero (a cubic term in f).
cases = [reduced_roots(0.3 * ec_reduced), reduced_roots(0.95 * ec_reduced),
         np.array([-1.0, 0.2, 1.5])]
shoot_error = 0.0
for r in cases:
    # Below this speed P2 is a spiral point, so q stays positive there.
    spiral_limit = 2 * np.sqrt((r[1] - r[0]) * (r[2] - r[1]))
    top_speed = 0.9 * spiral_limit
    found = brentq(slope_mismatch, -top_speed, top_speed, args=tuple(r),
                   xtol=1e-10)
    law = -(r[0] + r[2] - 2 * r[1]) / np.sqrt(2)
    shoot_error = max(shoot_error, abs(found - law))
    gaps = [slope_mismatch(s, *r)
            for s in np.linspace(-top_speed, top_speed, 9)]
    assert np.all(np.diff(gaps) < 0)     # one crossing in the scanned range
assert shoot_error < 1e-5                # limited by the finite start offset


# ---------- time integration from a ramp (also serves as lattice chain) ----
# Reduced units: P/Ps, length sqrt(g/|a|), time Gamma/|a|.
def simulated_speed(e, h):
    """Speed of the growing domain on a grid of spacing h; 0 if it is stuck."""
    r1, _, r3 = reduced_roots(e)
    grid = np.arange(-26.0, 12.0, h)
    p = (r1 + r3) / 2 + (r3 - r1) / 2 * np.clip(grid / 2, -1, 1)
    start_sum = p.sum()
    dt = min(0.5 * h * h, 0.05)
    inv_h2 = 1 / h**2

    def rate(u):
        out = u * (1 - u * u) + e
        d = (u[1:] - u[:-1]) * inv_h2
        out[:-1] += d
        out[1:] -= d
        return out

    # Whole numbers of cells, so that the profile repeats at both marks.
    marks = [h * round(6.6 / h), h * round(13.2 / h)]
    times, moved, now = [], 0.0, 0.0
    while len(times) < 2:
        k1 = rate(p)
        k2 = rate(p + dt / 2 * k1)
        k3 = rate(p + dt / 2 * k2)
        k4 = rate(p + dt * k3)
        p = p + dt / 6 * (k1 + 2 * (k2 + k3) + k4)
        new = h * (p.sum() - start_sum) / (r3 - r1)
        if new >= marks[len(times)]:
            part = (marks[len(times)] - moved) / (new - moved)
            times.append(now + dt * part)
        moved, now = new, now + dt
        if now > 400:
            return 0.0
    return (marks[1] - marks[0]) / (times[1] - times[0])


# ---------- example: strained SrTiO3 film regime, rough or round inputs -----
temperature = 150.0
Ps = 20 * UC_CM2
eps_r = 200.0                        # lattice permittivity inside a domain
a = -1 / (2 * const.epsilon_0 * eps_r)
b = -a / Ps**2
g = 1e-10                            # V m^3/C
Gamma = 2e-4                         # ohm m, chosen strong damping
E = 0.10 * MV_CM
cell = 0.39e-9                       # lattice spacing, m
Ec = 2 * abs(a) * Ps / (3 * np.sqrt(3))


def stationary(field):
    return np.sort(np.roots([b, 0.0, a, -field]).real)


def wall_speed(field):
    r1, r2, r3 = stationary(field)
    return -np.sqrt(g * b / 2) * (r1 + r3 - 2 * r2) / Gamma


def f(P, field):
    return a * P**2 / 2 + b * P**4 / 4 - field * P


# Coercive field from the turning point of the stationary curve E(P)
turn = minimize_scalar(lambda p: -(a * p * Ps + b * (p * Ps)**3) / Ec,
                       bounds=(-1, 0), method='bounded')
assert abs(-turn.fun - 1) < 1e-8

P1, P2, P3 = stationary(E)
root_sum = P1 + P3 - 2 * P2
v = wall_speed(E)
w = 2 * np.sqrt(2 * g / b) / (P3 - P1)
w_zero = np.sqrt(2 * g / b) / Ps

# Explicit field law and its two limits, against numerically found roots
for fraction in (0.05, 0.5, 0.99):
    law = np.sqrt(6 * g * abs(a)) / Gamma * np.sin(np.arcsin(fraction) / 3)
    assert abs(abs(wall_speed(fraction * Ec)) / law - 1) < 1e-8
mobility = 3 * np.sqrt(g * b / 2) / (Gamma * abs(a))
dE = 1e-3 * Ec
slope = -(wall_speed(dE) - wall_speed(-dE)) / (2 * dE)
assert abs(slope / mobility - 1) < 1e-5
v_max = np.sqrt(1.5 * g * abs(a)) / Gamma
assert abs(abs(wall_speed(Ec * (1 - 1e-10))) / v_max - 1) < 1e-4

# Power balance by quadrature over the wall, u = (x - v t)/w
slope_sq = quad(lambda u: ((P3 - P1) / 2)**2 / np.cosh(u)**4, -20, 20)[0] / w
released = f(P1, E) - f(P3, E)
assert abs(-Gamma * v * slope_sq / released - 1) < 1e-7

# Zero-field wall energy: excess energy integrated, against closed form
sigma = 4 / 3 * Ps**3 * np.sqrt(g * b / 2)


def excess(u):
    P = Ps * np.tanh(u)
    dP = Ps / np.cosh(u)**2 / w_zero
    return (f(P, 0) - f(Ps, 0) + g * dP**2 / 2) * w_zero / sigma


assert abs(quad(excess, -15, 15)[0] - 1) < 1e-7

# Continuum speed from time integration; two grids remove the h^2 error
length_unit = np.sqrt(g / abs(a))
speed_unit = length_unit * abs(a) / Gamma
continuum = {}
for field_mv in (0.05, 0.10, 0.15):
    e = field_mv * MV_CM / (abs(a) * Ps)
    coarse, fine = simulated_speed(e, 0.2), simulated_speed(e, 0.1)
    continuum[field_mv] = (4 * fine - coarse) / 3 * speed_unit
    exact = abs(wall_speed(field_mv * MV_CM))
    assert abs(continuum[field_mv] / exact - 1) < 1e-3

# ---------- sizes of neglected effects ----------
kT = const.k * temperature
# Inertia from a rough soft-mode strength and a rough lattice linewidth
strength_cm, linewidth_cm = 1500.0, 20.0
to_rad = 2 * np.pi * const.c * 100
m = 1 / (const.epsilon_0 * (strength_cm * to_rad)**2)
limit_speed = np.sqrt(g / m)
v_inertia = abs(v) / np.sqrt(1 + (v / limit_speed)**2)
damping_ratio = Gamma / (2 * np.sqrt(m * (a + 3 * b * P3**2)))
Gamma_lattice = m * linewidth_cm * to_rad
v_light0 = abs(v) * Gamma / Gamma_lattice
v_light = v_light0 / np.sqrt(1 + (v_light0 / limit_speed)**2)
# Thermal roughness of a wall of side L, modes from pi/L to pi/w_zero
L = 100e-9
roughness = np.sqrt(kT / (2 * np.pi * sigma) * np.log(L / w_zero))
# Spherical thin-wall nucleus with isotropic wall energy
r_crit = 2 * sigma / released
barrier = 16 * np.pi * sigma**3 / (3 * released**2)
top = minimize_scalar(
    lambda s: -(4 * np.pi * (s * r_crit)**2 * sigma
                - 4 / 3 * np.pi * (s * r_crit)**3 * released) / barrier,
    bounds=(0.1, 2), method='bounded')
assert abs(-top.fun - 1) < 1e-8
heat_capacity = 2e6                  # J/(m^3 K), rough
heating = released / heat_capacity
# Tilt at which the field of the bound wall charge equals the drive field
tilt = np.degrees(np.arcsin(2 * const.epsilon_0 * eps_r * E / (P3 - P1)))
breakdown = 1.0 * MV_CM              # rough

# ---------- output ----------
print("INPUTS (rough or round)")
print(f"temperature = {temperature:.0f} K")
print(f"Ps = {Ps/UC_CM2:.1f} uC/cm2, permittivity = {eps_r:.0f} eps0")
print(f"a = {a:.4e} V m/C")
print(f"b = {b:.4e} V m^5/C^3")
print(f"g = {g:.2e} V m^3/C, Gamma = {Gamma:.2e} ohm m")
print(f"drive field E = {E/MV_CM:.3f} MV/cm")
print("WALL")
print(f"coercive field Ec = {Ec/MV_CM:.4f} MV/cm, E/Ec = {E/Ec:.4f}")
print(f"P1 = {P1/UC_CM2:.4f} uC/cm2")
print(f"P2 = {P2/UC_CM2:.4f} uC/cm2")
print(f"P3 = {P3/UC_CM2:.4f} uC/cm2")
print(f"P1+P3-2*P2 = {root_sum/UC_CM2:.4f} uC/cm2")
print(f"sqrt(g b/2)/Gamma = {np.sqrt(g*b/2)/Gamma:.2f} (m/s)/(C/m2)")
print(f"velocity v = {v:.2f} m/s = {v*1e-3:.4f} um/ns")
print(f"speed from time integration = {continuum[0.10]:.2f} m/s")
print(f"largest shooting error = {shoot_error:.1e} (reduced units)")
print(f"tanh width w = {w*1e9:.4f} nm, at E=0: {w_zero*1e9:.4f} nm")
print(f"low-field mobility = {mobility*1e4:.4f} cm2/Vs")
print(f"mobility * E = {mobility*E:.2f} m/s")
print(f"speed limit at Ec = {v_max:.1f} m/s")
print(f"time to cross 100 nm = {L/abs(v)*1e9:.4f} ns")
print(f"energy released = {released*1e-6:.4f} MJ/m3")
print(f"wall energy at E=0 = {sigma*1e3:.3f} mJ/m2")
print("FIELD TABLE: E MV/cm, root sum uC/cm2, speed, chain speed m/s")
for field_mv in (0.02, 0.05, 0.10, 0.15):
    field = field_mv * MV_CM
    q1, q2, q3 = stationary(field)
    chain = simulated_speed(field / (abs(a) * Ps), cell / length_unit)
    print(f"{field_mv:.2f}  {(q1+q3-2*q2)/UC_CM2:8.4f}"
          f"  {abs(wall_speed(field)):8.2f}  {chain*speed_unit:8.2f}")
print("NEGLECTED EFFECTS")
print(f"chain spacing = {cell*1e9:.2f} nm, w/spacing = {w/cell:.2f}")
print(f"mode strength = {strength_cm:.0f} cm-1 (rough)")
print(f"inertia m = {m:.3e} V m s2/C")
print(f"limiting speed sqrt(g/m) = {limit_speed:.0f} m/s")
print(f"speed with inertia = {v_inertia:.2f} m/s")
print(f"damping / critical damping at P3 = {damping_ratio:.2f}")
print(f"lattice linewidth = {linewidth_cm:.0f} cm-1 (rough)")
print(f"lattice damping = {Gamma_lattice:.2e} ohm m")
print(f"its speed without inertia = {v_light0:.0f} m/s")
print(f"its speed with inertia = {v_light:.0f} m/s")
print(f"thermal roughness, 100 nm wall = {roughness*1e9:.3f} nm")
print(f"critical nucleus radius = {r_crit*1e9:.2f} nm")
print(f"nucleation barrier = {barrier/const.e:.3f} eV = {barrier/kT:.1f} kT")
print(f"heat capacity = {heat_capacity*1e-6:.1f} MJ/(m3 K) (rough)")
print(f"heating per wall passage = {heating:.2f} K")
print(f"tilt whose charge field equals E = {tilt:.2f} degrees")
print(f"breakdown field = {breakdown/MV_CM:.1f} MV/cm (rough)")
print(f"E / breakdown field = {E/breakdown:.2f}")
print("all good")
```

Printed output:

```
INPUTS (rough or round)
temperature = 150 K
Ps = 20.0 uC/cm2, permittivity = 200 eps0
a = -2.8235e+08 V m/C
b = 7.0588e+09 V m^5/C^3
g = 1.00e-10 V m^3/C, Gamma = 2.00e-04 ohm m
drive field E = 0.100 MV/cm
WALL
coercive field Ec = 0.2174 MV/cm, E/Ec = 0.4601
P1 = -17.9142 uC/cm2
P2 = -3.6647 uC/cm2
P3 = 21.5789 uC/cm2
P1+P3-2*P2 = 10.9942 uC/cm2
sqrt(g b/2)/Gamma = 2970.44 (m/s)/(C/m2)
velocity v = -326.57 m/s = -0.3266 um/ns
speed from time integration = 326.58 m/s
largest shooting error = 1.4e-08 (reduced units)
tanh width w = 0.8524 nm, at E=0: 0.8416 nm
low-field mobility = 0.3156 cm2/Vs
mobility * E = 315.61 m/s
speed limit at Ec = 1029.0 m/s
time to cross 100 nm = 0.3062 ns
energy released = 3.9836 MJ/m3
wall energy at E=0 = 6.337 mJ/m2
FIELD TABLE: E MV/cm, root sum uC/cm2, speed, chain speed m/s
0.02    2.1277     63.20     61.76
0.05    5.3552    159.07    155.50
0.10   10.9942    326.57    319.71
0.15   17.4012    516.89    507.47
NEGLECTED EFFECTS
chain spacing = 0.39 nm, w/spacing = 2.19
mode strength = 1500 cm-1 (rough)
inertia m = 1.415e-18 V m s2/C
limiting speed sqrt(g/m) = 8407 m/s
speed with inertia = 326.33 m/s
damping / critical damping at P3 = 3.17
lattice linewidth = 20 cm-1 (rough)
lattice damping = 5.33e-06 ohm m
its speed without inertia = 12255 m/s
its speed with inertia = 6933 m/s
thermal roughness, 100 nm wall = 0.498 nm
critical nucleus radius = 3.18 nm
nucleation barrier = 1.677 eV = 129.7 kT
heat capacity = 2.0 MJ/(m3 K) (rough)
heating per wall passage = 1.99 K
tilt whose charge field equals E = 5.15 degrees
breakdown field = 1.0 MV/cm (rough)
E / breakdown field = 0.10
all good
```
